# The Koelling–Arbman Sphere Hamiltonian in the LAPW Method: verification in Python

```python
"""
Result under test (Rydberg atomic units, H = -Laplacian + V, lengths in bohr):
the LAPW sphere Hamiltonian with the kinetic energy in gradient form is
  (4 pi R^4/Omega) sum_l (2l+1) P_l(cos) (E_l s_l + gamma_l),
  s_l     = a1 a2 + N_l b1 b2,   a = j' ud - j ud',   b = j u' - j' u,
  gamma_l = ud u' (j1' j2 + j1 j2') - ud' u' j1 j2 - ud u j1' j2'.
u: normalized radial solution at energy E_l; ud: its energy derivative;
N_l = <ud|ud>; j: spherical Bessel function j_l(K r); a prime is d/dr;
all boundary values are taken at the sphere radius R; 1, 2 label K and K'.
It belongs with the interstitial kinetic energy K.K' Theta(K-K').
Model: simple cubic, V = -V0 (1 - r^2/R^2)^2 in the sphere, zero outside.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.special import spherical_jn, eval_legendre
from scipy.constants import physical_constants

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
a_lat, R, V0 = 6.0, 2.5, 4.0
omega = a_lat**3
unit = 2 * np.pi / a_lat
k_frac = np.array([0.1, 0.2, 0.3])
LMAX = 14

nodes, weights = np.polynomial.legendre.leggauss(80)
x = 0.5 * (nodes + 1)
r = R * x
w_r2 = 0.5 * weights * R * r**2          # weights for the integral of r^2 dr
V_r = -V0 * (1 - x**2)**2
x_all = np.append(x, 1.0)                # last point is the sphere boundary


def radial(l, E, terms=60):
    """u, u', ud, ud' on the grid plus boundary, and N_l, from power series."""
    c = np.zeros(terms)
    d = np.zeros(terms)                  # d = dc/dE
    c[0] = 1.0
    for n in range(1, terms):
        f = R**2 / (2 * n * (2 * n + 2 * l + 1))
        c2, d2 = (c[n-2], d[n-2]) if n > 1 else (0.0, 0.0)
        c3, d3 = (c[n-3], d[n-3]) if n > 2 else (0.0, 0.0)
        c[n] = f * ((-V0 - E) * c[n-1] + 2 * V0 * c2 - V0 * c3)
        d[n] = f * ((-V0 - E) * d[n-1] + 2 * V0 * d2 - V0 * d3 - c[n-1])
    p = l + 2.0 * np.arange(terms)
    val = x_all[:, None]**p
    der = p * x_all[:, None]**(p - 1) / R
    g, gp, h, hp = val @ c, der @ c, val @ d, der @ d
    norm = np.sqrt(w_r2 @ g[:-1]**2)
    u, up, t, tp = g / norm, gp / norm, h / norm, hp / norm
    mix = w_r2 @ (u[:-1] * t[:-1])
    ud, udp = t - mix * u, tp - mix * up
    return u, up, ud, udp, w_r2 @ ud[:-1]**2


def bessel(l, K):
    return (spherical_jn(l, K * R),
            K * spherical_jn(l, K * R, derivative=True))


def k_set(cut):
    m = int(cut / unit) + 2
    g = np.arange(-m, m + 1)
    n = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
    K = unit * (n + k_frac)
    keep = np.linalg.norm(K, axis=1) < cut
    return n[keep], K[keep]


def step_ft(K):
    q = np.linalg.norm(K[:, None] - K[None], axis=2) * R
    safe = np.where(q < 1e-9, 1.0, q)
    ball = np.where(q < 1e-9, 1 / 3, spherical_jn(1, safe) / safe)
    return (q < 1e-9) - 4 * np.pi * R**3 / omega * ball


def lapw(K, E_of_l, lmax=LMAX):
    """Overlap, gradient-form H, and operator-form H (H acts on the ket)."""
    size = np.linalg.norm(K, axis=1)
    dot = K @ K.T
    cosine = np.clip(dot / np.outer(size, size), -1, 1)
    theta = step_ft(K)
    S, H, H_op = theta.copy(), dot * theta, size[None]**2 * theta
    for l in range(lmax + 1):
        E = E_of_l(l)
        fu, fup, fud, fudp, N = radial(l, E)
        u, up, ud, udp = fu[-1], fup[-1], fud[-1], fudp[-1]
        j, jp = bessel(l, size)
        a, b = jp * ud - j * udp, j * up - jp * u
        s = np.outer(a, a) + N * np.outer(b, b)
        gam = (ud * up * (np.outer(jp, j) + np.outer(j, jp))
               - udp * up * np.outer(j, j) - ud * u * np.outer(jp, jp))
        pre = (4 * np.pi * R**4 / omega * (2 * l + 1)
               * eval_legendre(l, cosine))
        S += pre * s
        H += pre * (E * s + gam)
        H_op += pre * (E * s + np.outer(a, b))
    return S, H, H_op


def plane_waves(cut, bands=4):
    n, K = k_set(cut)
    n2 = ((n[:, None] - n[None])**2).sum(axis=2)
    q = unit * np.sqrt(np.arange(n2.max() + 1))
    table = 4 * np.pi / omega * (
        spherical_jn(0, q[:, None] * r) @ (w_r2 * V_r))
    H = table[n2] + np.diag((K**2).sum(axis=1))
    return len(K), eigh(H, eigvals_only=True, subset_by_index=[0, bands - 1])


def E_fixed(l):
    return -0.8 if l == 0 else 0.5


print(f"a = {a_lat} bohr, R = {R} bohr, V0 = {V0} Ry, Omega = {omega} bohr^3")
print("k in units of 2pi/a:", k_frac, f" 1 Ry = {RY_EV:.6f} eV")
print(f"E_0 = {E_fixed(0)} Ry, E_l = {E_fixed(1)} Ry for l > 0")

# ---- radial functions and one pair of basis functions
pair = unit * (k_frac + np.array([[0, 0, 0], [-1, 0, 0]]))
K1, K2 = np.linalg.norm(pair, axis=1)
cos12 = pair[0] @ pair[1] / (K1 * K2)
print(f"pair: G=0 and G=(-1,0,0)2pi/a: K1={K1:.6f} K2={K2:.6f} 1/bohr")
print(f"cos(K1,K2) = {cos12:.6f}; radial data in Rydberg atomic units:")
err_w = err_d = err_q = 0.0
for l in range(7):
    E = E_fixed(l)
    fu, fup, fud, fudp, N = radial(l, E)
    u, up, ud, udp = fu[-1], fup[-1], fud[-1], fudp[-1]
    wron = R**2 * (ud * up - u * udp)
    err_w = max(err_w, abs(wron - 1))
    step = 1e-3
    fd = (radial(l, E + step)[0] - radial(l, E - step)[0]) / (2 * step)
    err_d = max(err_d, np.abs(fd - fud).max())
    j1, j1p = bessel(l, K1)
    j2, j2p = bessel(l, K2)
    a1, b1 = j1p * ud - j1 * udp, j1 * up - j1p * u
    a2, b2 = j2p * ud - j2 * udp, j2 * up - j2p * u
    s = a1 * a2 + N * b1 * b2
    gam = (ud * up * (j1p * j2 + j1 * j2p)
           - udp * up * j1 * j2 - ud * u * j1p * j2p)
    # matching by a linear solve, then quadrature of the gradient form
    M = np.array([[u, ud], [up, udp]])
    A1, B1 = np.linalg.solve(M, [j1, j1p])
    A2, B2 = np.linalg.solve(M, [j2, j2p])
    f1, f2 = (A1 * fu + B1 * fud)[:-1], (A2 * fu + B2 * fud)[:-1]
    g1, g2 = (A1 * fup + B1 * fudp)[:-1], (A2 * fup + B2 * fudp)[:-1]
    quad = w_r2 @ (g1 * g2 + (l * (l + 1) / r**2 + V_r) * f1 * f2)
    closed = R**4 * (E * s + gam)
    err_q = max(err_q, abs(quad - closed) / max(abs(quad), 1e-6))
    if l < 3:
        part = (4 * np.pi / omega * (2 * l + 1)
                * eval_legendre(l, cos12) * closed)
        print(f"l={l} u={u:.6f} u'={up:.6f} ud={ud:.6f} ud'={udp:.6f}")
        print(f"  N={N:.6f} R^2 Wronskian={wron:.9f}")
        print(f"  j1={j1:.6f} j1'={j1p:.6f} j2={j2:.6f} j2'={j2p:.6f}")
        print(f"  a1={a1:.6f} b1={b1:.6f} a2={a2:.6f} b2={b2:.6f}")
        print(f"  s={s:.7f} gamma={gam:.7f} a1*b2={a1*b2:.7f}"
              f" b1*a2={b1*a2:.7f}")
        print(f"  R^4(E s+gamma)={closed:.7f} quadrature={quad:.7f}")
        print(f"  contribution to H12 = {part:.7f} Ry")
print(f"max errors l=0..6: Wronskian {err_w:.1e}, ud {err_d:.1e},"
      f" integral {err_q:.1e}")
assert err_w < 1e-9
assert err_d < 1e-4      # finite difference error of order step^2
assert err_q < 1e-7

S2, H2, _ = lapw(pair, E_fixed)
inter = (pair @ pair.T * step_ft(pair))[0, 1]
print(f"interstitial K1.K2 Theta = {inter:.7f} Ry")
print(f"sphere sum to l={LMAX}: {H2[0, 1] - inter:.7f} Ry")
print(f"H12 = {H2[0, 1]:.7f} Ry, S12 = {S2[0, 1]:.7f}")

# ---- gradient form against operator form as lmax grows
CUT = 3.2
_, K = k_set(CUT)
print(f"LAPW cutoff {CUT} 1/bohr (R*Kmax = {R*CUT:.1f}), {len(K)} functions")
gaps = []
for lm in (6, 10, 14):
    _, Hg, Ho = lapw(K, E_fixed, lm)
    gaps.append(np.abs(Hg - Ho).max())
    print(f"lmax={lm}: max|H_grad-H_op|={gaps[-1]:.2e} Ry,"
          f" asymmetry of H_op={np.abs(Ho - Ho.T).max():.2e} Ry")
assert gaps[0] > 10 * gaps[1] > 100 * gaps[2] or gaps[2] < 1e-4
assert gaps[2] < 1e-4 and gaps[0] > gaps[1] > gaps[2]

# ---- bands against plane waves, which use no sphere matching
n_small, pw_small = plane_waves(5.0)
n_pw, pw = plane_waves(6.0)
pw_change = np.abs(pw - pw_small).max()
print(f"plane waves: {n_small} -> {n_pw}, largest change {pw_change:.1e} Ry")
assert pw_change < 2e-5

S, H, _ = lapw(K, E_fixed)
first = eigh(H, S, eigvals_only=True)[:4]
print("fixed E_l, bands 1-4 (Ry):", " ".join(f"{e:.6f}" for e in first))
assert abs(first[0] - pw[0]) < 5e-3      # linearization error remains
print("E_l set to the band energy (Ry):")
for band in range(4):
    e = first[band]
    for _ in range(5):
        St, Ht, _ = lapw(K, lambda l: e)
        e = eigh(Ht, St, eigvals_only=True)[band]
    print(f"  band {band+1}: LAPW {e:.6f}, plane waves {pw[band]:.6f},"
          f" diff {e - pw[band]:.1e}")
    assert abs(e - pw[band]) < 2e-4      # finite LAPW cutoff
    if band == 0:
        lowest = e
print(f"lowest band at this LAPW cutoff: {lowest:.6f} Ry = {lowest * RY_EV:.4f} eV")

# ---- wrong pairing: gamma_l with the averaged K^2 in the interstitial
K_sq = (K**2).sum(axis=1)
H_bad = H + (0.5 * (K_sq[:, None] + K_sq[None]) - K @ K.T) * step_ft(K)
bad = eigh(H_bad, S, eigvals_only=True)[0]
print(f"wrong pairing, lowest eigenvalue: {bad:.4f} Ry")
assert abs(bad - pw[0]) > 1e-2
print("all good")
```

Running it gives:

```
a = 6.0 bohr, R = 2.5 bohr, V0 = 4.0 Ry, Omega = 216.0 bohr^3
k in units of 2pi/a: [0.1 0.2 0.3]  1 Ry = 13.605693 eV
E_0 = -0.8 Ry, E_l = 0.5 Ry for l > 0
pair: G=0 and G=(-1,0,0)2pi/a: K1=0.391825 K2=1.015296 1/bohr
cos(K1,K2) = 0.110264; radial data in Rydberg atomic units:
l=0 u=-0.004119 u'=-0.283454 ud=-0.570779 ud'=-0.434471
  N=0.748523 R^2 Wronskian=1.000000000
  j1=0.847576 j1'=-0.116076 j2=0.223544 j2'=-0.418792
  a1=0.434501 b1=-0.240727 a2=0.336161 b2=-0.065089
  s=0.1577907 gamma=-0.0850747 a1*b2=-0.0282813 b1*a2=-0.0809230
  R^4(E s+gamma)=-8.2541876 quadrature=-8.2541876
  contribution to H12 = -0.4802092 Ry
l=1 u=0.274478 u'=-0.227765 ud=-0.260659 ud'=-0.366626
  N=0.135126 R^2 Wronskian=1.000000000
  j1=0.296245 j1'=0.095106 j2=0.412483 j2'=-0.103024
  a1=0.083821 b1=-0.093579 a2=0.178081 b2=-0.065672
  s=0.0157573 gamma=-0.0103879 a1*b2=-0.0055047 b1*a2=-0.0166646
  R^4(E s+gamma)=-0.0980168 quadrature=-0.0980168
  contribution to H12 = -0.0018863 Ry
l=2 u=0.564483 u'=0.239305 ud=-0.100804 ud'=-0.326180
  N=0.016778 R^2 Wronskian=1.000000000
  j1=0.059700 j1'=0.044436 j2=0.263979 j2'=0.102017
  a1=0.014994 b1=-0.010797 a2=0.075821 b2=0.005585
  s=0.0011358 gamma=0.0010582 a1*b2=0.0000837 b1*a2=-0.0008186
  R^4(E s+gamma)=0.0635205 quadrature=0.0635205
  contribution to H12 = -0.0089017 Ry
max errors l=0..6: Wronskian 7.8e-14, ud 3.4e-07, integral 1.6e-13
interstitial K1.K2 Theta = -0.0061494 Ry
sphere sum to l=14: -0.4913698 Ry
H12 = -0.4975192 Ry, S12 = 0.2239165
LAPW cutoff 3.2 1/bohr (R*Kmax = 8.0), 117 functions
lmax=6: max|H_grad-H_op|=1.48e-01 Ry, asymmetry of H_op=2.21e-02 Ry
lmax=10: max|H_grad-H_op|=1.35e-03 Ry, asymmetry of H_op=1.52e-05 Ry
lmax=14: max|H_grad-H_op|=2.19e-07 Ry, asymmetry of H_op=5.26e-10 Ry
plane waves: 454 -> 789, largest change 5.0e-06 Ry
fixed E_l, bands 1-4 (Ry): -1.032906 0.172265 0.375648 0.539992
E_l set to the band energy (Ry):
  band 1: LAPW -1.033277, plane waves -1.033291, diff 1.5e-05
  band 2: LAPW 0.169937, plane waves 0.169902, diff 3.5e-05
  band 3: LAPW 0.374072, plane waves 0.373990, diff 8.2e-05
  band 4: LAPW 0.538755, plane waves 0.538655, diff 1.0e-04
lowest band at this LAPW cutoff: -1.033277 Ry = -14.0584 eV
wrong pairing, lowest eigenvalue: -1.1674 Ry
all good
```
